Breakdown of the orbital picture and the centroid sum rule

In the orbital picture, ionising one orbital gives one photoelectron line. This page derives what replaces that line when the hole state is not an eigenstate of the ion. The intensity spreads over several ionic states, while its sum and its centroid stay fixed. The last section applies the results to a model of the 3σ band of CO.

1. Premises and conventions

(a) The nuclei are fixed. The electrons have a Hamiltonian H with one-electron and two-electron terms, written in a finite set of real orthonormal spin orbitals. The matrix elements of the one-electron part are h_pq. For the Coulomb repulsion we write

⟨pq||rs⟩ = ⟨pq|rs⟩ − ⟨pq|sr⟩,

where electron 1 is in p and r, and electron 2 is in q and s.

(b) The initial state is the closed-shell Hartree-Fock determinant |Φ⟩ of N electrons, with energy E_HF. Its set of occupied spin orbitals is called O. The orbitals are canonical, so the Fock matrix is diagonal:

F_pq = h_pq + Σ_(m in O) ⟨pm||qm⟩ = ε_p δ_pq.   (1)

(c) The operator a_p removes an electron from spin orbital p, and a_p† adds one. The ionic states |Ψ_n⟩ are the orthonormal eigenstates of H with N − 1 electrons, and their energies are E_n.

(d) Ionisation energies are counted from the energy of the initial state used here: IE_n = E_n − E_HF.

(e) Ionisation is sudden. The photoelectron occupies an orbital κ that is orthogonal to all orbitals of the ion and empty in |Φ⟩, and it does not interact with the ion. The final state is a_κ†|Ψ_n⟩.

(f) Within the band considered, the transition matrix element t_κk from orbital k is constant, and contributions from other occupied orbitals are left out.

2. From the transition amplitude to the weights P_n

The light acts through a one-electron operator T = Σ_pq t_pq a_p† a_q. The amplitude for reaching ionic state n is

⟨Ψ_n| a_κ T |Φ⟩ = Σ_pq t_pq ⟨Ψ_n| a_κ a_p† a_q |Φ⟩.

The anticommutation rules give

a_κ a_p† a_q = δ_κp a_q + a_p† a_q a_κ.

The last term vanishes on |Φ⟩, because κ is empty there. Hence

⟨Ψ_n| a_κ T |Φ⟩ = Σ_q t_κq ⟨Ψ_n| a_q |Φ⟩.

By premise (f) we keep q = k. The line intensity is then proportional to

P_n = |⟨Ψ_n| a_k |Φ⟩|²,   (2)

with the same factor for each line of the band. We abbreviate the hole state as |k⟩ = a_k|Φ⟩. Its norm is 1, because k is occupied in |Φ⟩.

3. The two sum rules

Total intensity. The states |Ψ_n⟩ are complete in the space of N − 1 electrons, so

Σ_n P_n = Σ_n ⟨k|Ψ_n⟩⟨Ψ_n|k⟩ = ⟨k|k⟩ = 1.   (3)

Centroid. Since H|Ψ_n⟩ = E_n|Ψ_n⟩, the same completeness gives

Σ_n P_n E_n = ⟨k|H|k⟩.   (4)

The right side is the energy of a determinant: |Φ⟩ with spin orbital k emptied and all other orbitals unchanged. The energy of |Φ⟩ itself is

E_HF = Σ_(i in O) h_ii + ½ Σ_(i,j in O) ⟨ij||ij⟩.

We collect the terms that contain k. The one-electron sum contributes h_kk. The double sum contains k once as i and once as j; the two contributions are equal and cancel the factor ½. The term with i = j = k is zero, because ⟨kk||kk⟩ = 0. Therefore

E_HF − ⟨k|H|k⟩ = h_kk + Σ_(j in O) ⟨kj||kj⟩ = ε_k,   (5)

where the last step is the diagonal element of (1). This is Koopmans' theorem as a statement about an expectation value. Subtracting E_HF Σ_n P_n = E_HF from (4) and inserting (5) gives the Manne-Åberg sum rule:

Σ_n P_n IE_n = −ε_k.   (6)

We write I_k = −ε_k from here on. Three consequences follow.

• The weights are non-negative and their mean energy is I_k. The lowest state with non-zero weight therefore lies at or below I_k.

• Let one line, called the main line, have weight P_0 < 1 and energy IE_0, and let IE_s be the centroid of all other lines. Then P_0 IE_0 + (1 − P_0) IE_s = I_k, which rearranges to

IE_s − IE_0 = (I_k − IE_0)/(1 − P_0).   (7)

A main line below I_k thus requires satellites whose centroid lies above I_k.

• The zero of energy matters. Let E_0 be the lowest N-electron eigenvalue of H in the same orbital set. The variational principle gives E_0 ≤ E_HF. If the weights (2) are kept but energies are counted from E_0, each ionisation energy rises by E_HF − E_0, and so does the centroid.

4. Which states share the intensity

The orbital picture holds for orbital k when |k⟩ is an eigenstate of H. One line then has P = 1 and lies at I_k. Otherwise H couples |k⟩ to other configurations.

Another one-hole state |j⟩ = a_j|Φ⟩ differs from |k⟩ in one spin orbital. By the Slater-Condon rules the size of the coupling is |F_kj|, which vanishes by (1).

The next class is the two-hole one-particle (2h1p) states a_c† a_i a_j|Φ⟩, in which i and j are occupied and c is empty in |Φ⟩. There are two cases.

• Neither hole is k. The two determinants differ in two spin orbitals: |k⟩ contains i and j, while the 2h1p state contains k and c. The coupling has size |⟨ij||kc⟩|. The hole in k is filled, and two other holes appear.

• One hole is k, so i = k. The determinants differ in one spin orbital, j against c. The coupling is that of an ion in which k is empty:

h_jc + Σ_(m in O, m≠k) ⟨jm||cm⟩ = F_jc − ⟨jk||ck⟩ = −⟨jk||ck⟩,

up to the sign fixed by the ordering of the operators. The element F_jc vanishes by (1). This coupling describes the response of the other electrons to the missing charge in k.

From here on the model space contains |k⟩ and 2h1p states. The sum rules (3) and (6) survive this truncation. Their proofs need a complete set of eigenstates in a space that contains |k⟩, together with the diagonal element ⟨k|H|k⟩, and both remain available.

We diagonalise H within the 2h1p states alone. This gives states |b⟩ with ionisation energies I_b and real couplings V_b = ⟨b|H|k⟩. The matrix of K = H − E_HF then has I_k and the I_b on its diagonal, the V_b in the row and column of |k⟩, and zeros elsewhere.

The spread of the band follows at once. Since K|k⟩ = I_k|k⟩ + Σ_b V_b|b⟩,

Σ_n P_n (IE_n − I_k)² = ⟨k|(K − I_k)²|k⟩ = Σ_b V_b².   (8)

The couplings leave the centroid in place and set the mean square width.

5. Eigenstates of the hole coupled to 2h1p states

Let an eigenstate with energy I have components c_k and c_b. The eigenvalue equations are

I_k c_k + Σ_b V_b c_b = I c_k,
V_b c_k + I_b c_b = I c_b.

Take all V_b non-zero and all I_b different. Then c_k cannot vanish. If it did, the second line would allow one non-zero c_b, at I = I_b, and the first line would demand V_b c_b = 0. It also follows that I differs from each I_b, since otherwise V_b c_k = 0. The second line gives c_b = V_b c_k/(I − I_b). Inserting this in the first line, and in the normalisation c_k² + Σ_b c_b² = 1, yields

I − I_k = Σ_b V_b²/(I − I_b),   (9)

P = c_k² = 1/[1 + Σ_b V_b²/(I − I_b)²].   (10)

Equation (9) fixes the line positions and (10) their weights.

6. One 2h1p partner

Let there be one partner at I_b = I_k + Δ with coupling V. The sign of |b⟩ is chosen so that V > 0. The matrix of K in the order |k⟩, |b⟩ is

[ I_k      V       ]
[ V        I_k + Δ ]

We define S = √(Δ² + 4V²) and an angle θ between 0 and π/2 by

cos 2θ = Δ/S,  ½ sin 2θ = V/S,  so that ½ tan 2θ = V/Δ for Δ ≠ 0.   (11)

Try the vector cos θ |k⟩ − sin θ |b⟩. The matrix multiplies its first component by I_k − V tan θ and its second by I_k + Δ − V cot θ. These factors agree if

Δ/V = cot θ − tan θ = 2 cot 2θ,

which is (11). The vector is therefore an eigenvector. The orthogonal vector sin θ |k⟩ + cos θ |b⟩ is the other one, and its first component gives the factor I_k + V cot θ. The results are

lower line: IE₋ = I_k − V tan θ,  P₋ = cos² θ,
upper line: IE₊ = I_k + V cot θ,  P₊ = sin² θ.   (12)

The splitting is V(tan θ + cot θ) = V/(sin θ cos θ) = S. The centroid shift is

−V cos² θ tan θ + V sin² θ cot θ = −V sin θ cos θ + V sin θ cos θ = 0,

as (6) demands.

For Δ > 0 we have θ < π/4, and the lower line is the stronger one. For Δ < 0 the upper line is stronger. At Δ = 0 each line carries half the intensity, and neither can be labelled as the hole state. The ratio of V to Δ thus controls the breakdown: a weak coupling mixes the states strongly if they lie close enough.

Equation (12) can also be inverted. Since P₋ − P₊ = cos 2θ and √(P₋P₊) = ½ sin 2θ,

Δ = S(P₋ − P₊),  V = S√(P₋P₊).   (13)

Within the two-state model, one splitting and one intensity ratio fix both parameters.

7. A dense manifold of 2h1p states

Now let the partners form an evenly spaced ladder

I_b = I_k + (b + α)δ,  b = 0, ±1, ±2, …,

with equal couplings V_b = V and a fixed offset α. The density of states is ρ = 1/δ. The infinite ladder is understood as the limit of finite ladders that grow equally in both directions. Set x = I − I_k. The partial-fraction series of the cotangent and its derivative are

Σ_b 1/(z − b) = π cot πz,  Σ_b 1/(z − b)² = π²/sin² πz.

With z = x/δ − α, equations (9) and (10) become

x = (πV²/δ) cot πz,   (14)

1/P = 1 + (π²V²/δ²)/sin² πz.   (15)

Between two neighbouring ladder levels, the function x − (πV²/δ) cot πz rises steadily from −∞ to +∞. Each interval therefore contains one eigenvalue. Next we use 1/sin² πz = 1 + cot² πz and take the cotangent from (14):

1/P = 1 + π²V²/δ² + x²/V².

Multiplying through by V² and defining

Γ = 2πV²/δ = 2πV²ρ   (16)

gives the weight of a line at distance x from I_k:

P(x) = V²/(x² + Γ²/4 + V²).   (17)

The offset α has dropped out of this formula. It affects the positions x at which lines occur, but not the envelope of their weights.

For the dense limit, let δ → 0 at constant Γ. By (16), V² = Γδ/(2π), which goes to zero. Since there is one line per ladder interval, the intensity per unit energy tends to P(x)/δ:

A(x) = (1/2π) Γ/(x² + Γ²/4).   (18)

This is a Lorentzian centred at I_k. It falls to half its maximum at x = ±Γ/2, so Γ is its full width at half maximum. Its integral over all x is 1, in agreement with (3).

The centroid needs more care. The integral of |x|A(x) diverges, so the mean energy depends on how the limits are taken. Over any window symmetric about I_k, the integral of x A(x) is zero because A is even. In that sense the centroid remains at I_k. The mean square width (8) has no finite limit: a ladder of total width W has Σ_b V² = V²ρW = ΓW/(2π), which grows with W.

8. Numerical illustration: a model of the CO 3σ band

Take k to be one of the two occupied 3σ spin orbitals of CO. All energies below are assumed parameters of a model, so the results belong to the model.

One partner. The assumed values are I_k = 40 eV for the hole state, Δ = 3 eV for the partner's distance above it, and V = 2 eV for the coupling. Equation (11) gives S = 5.00 eV and θ = 26.6 degrees. From (12):

lower line: 39.0 eV, weight 0.800
upper line: 44.0 eV, weight 0.200

The sum rule (6) can be checked directly:

0.800 × 39.0 eV + 0.200 × 44.0 eV = 40.0 eV.

The stronger line lies 1.00 eV below I_k, and the weaker one makes up for it from 4.00 eV above. The root mean square width is 2.00 eV, equal to V as (8) requires.

Dense manifold. Now replace the single partner by the ladder of section 7, with an assumed spacing δ = 0.25 eV and an assumed coupling V = 0.3 eV to each member. Equation (16) gives Γ = 2.26 eV. By (17), no single line carries a weight above 0.0657. The envelope of the line weights at this finite spacing has a full width at half maximum of √(Γ² + 4V²) = 2.34 eV, and it is centred at I_k = 40 eV. In this version of the model the 3σ hole has no main line: its intensity forms a band, and −ε_k marks the centre of that band.